# Methane on a Bare Li+ Ion: One, Two or Three Hydrogens Forward: test program

```python
"""Li+ approaching rigid CH4 with 1, 2 or 3 hydrogens forward.
Result under test: at the minima of the three counterpoise-corrected
frozen-core MP2 curves the three-hydrogen face binds most strongly.
Long-range law, with s = +1 (vertex), 0 (edge), -1 (face):
    E = (-alpha/2 + s*O3)/R**4 + (k - s*chi)/R**5,
    k = K (edge) or -2K/3 (vertex, face).
R: Li-C distance; alpha: dipole polarisability of CH4; O3: octopole
potential coefficient along a C-H bond; K: hexadecapole coefficient along
the edge axis; chi: quadrupole response to a dipole perturbation.
Internal units are atomic units.
"""
import numpy as np
from scipy import constants as sc
from pyscf import gto, scf, ao2mo, mp, lib
from pyscf.grad import rhf as rhf_gradient
from pyscf.hessian import rhf as rhf_hessian

lib.num_threads(1)
ANG = 1e-10 / sc.physical_constants["Bohr radius"][0]
EV = sc.physical_constants["Hartree energy in eV"][0]
KJ = sc.e * sc.N_A / 1000.0
BASIS = {"C": "aug-cc-pvdz", "H": "cc-pvdz", "Li": "cc-pvdz"}
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 3**0.5
DIAGONAL = np.ones(3) / 3**0.5
AXES = {"vertex": DIAGONAL, "edge": np.array([1.0, 0, 0]), "face": -DIAGONAL}
WINDOWS = {"vertex": (2.6, 3.8), "edge": (2.0, 2.8), "face": (1.9, 2.7)}
Z_METHANE = np.array([6.0, 1, 1, 1, 1])
CH_LENGTH = 1.10
SPACING = 2.0 * ANG


def methane_positions(length):
    return np.vstack([np.zeros(3), TETRA * length * ANG])


METHANE = methane_positions(CH_LENGTH)


def build(positions, basis=BASIS):
    symbols = ["C", "H", "H", "H", "H", "Li"][:len(positions)]
    return gto.M(atom=[(s, tuple(p)) for s, p in zip(symbols, positions)],
                 unit="Bohr", basis=basis, charge=len(positions) - 5, verbose=0)


def attraction(mol, charges, points):
    matrix = np.zeros((mol.nao, mol.nao))
    for q, p in zip(charges, points):
        with mol.with_rinv_origin(p):
            matrix -= q * mol.intor("int1e_rinv")
    return matrix


def coupling(qa, pa, qb, pb):
    distance = np.linalg.norm(pa[:, None] - pb[None], axis=2)
    return float(np.sum(np.outer(qa, qb) / distance))


def repulsion(charges, points):
    return sum(charges[i] * charges[j] / np.linalg.norm(points[i] - points[j])
               for i in range(len(charges)) for j in range(i))


def solve(mol, eri, h, e_nuc, n_electrons, guess=None, tol=1e-9):
    """Hartree-Fock with a chosen one-electron operator in a fixed basis."""
    system = mol.copy()
    system.nelectron = n_electrons
    mf = scf.RHF(system)
    mf.verbose = 0
    mf.conv_tol = tol
    mf.max_cycle = 100
    mf._eri = eri
    mf.get_hcore = lambda *args: h
    mf.energy_nuc = lambda *args: e_nuc
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def mp2_energy(mf, frozen):
    occupied = mf.mo_occ > 0
    co, cv = mf.mo_coeff[:, occupied][:, frozen:], mf.mo_coeff[:, ~occupied]
    eo, ev = mf.mo_energy[occupied][frozen:], mf.mo_energy[~occupied]
    if len(eo) == 0:
        return 0.0
    g = ao2mo.general(mf._eri, (co, cv, co, cv), compact=False)
    g = g.reshape(len(eo), len(ev), len(eo), len(ev))
    gap = (eo[:, None, None, None] - ev[None, :, None, None]
           + eo[None, None, :, None] - ev[None, None, None, :])
    return float(np.sum(g * (2 * g - g.transpose(0, 3, 2, 1)) / gap))


def corner_lattice(axis, ion):
    """Other 63 ions of a 4x4x4 rock-salt cube whose corner is the Li+."""
    difference = DIAGONAL - axis
    turn = np.eye(3)
    if np.linalg.norm(difference) > 1e-12:
        w = difference / np.linalg.norm(difference)
        turn -= 2 * np.outer(w, w)
    cells = np.array([(i, j, k) for i in range(4) for j in range(4)
                      for k in range(4)])[1:]
    return (-1.0) ** cells.sum(axis=1), ion + SPACING * cells @ turn.T


def interaction(name, r_ang, basis=BASIS, embedded=False):
    ion_position = AXES[name] * r_ang * ANG
    points = np.vstack([METHANE, ion_position])
    mol = build(points, basis)
    eri = mol.intor("int2e", aosym="s8")
    kinetic = mol.intor("int1e_kin")
    v_methane = attraction(mol, Z_METHANE, METHANE)
    v_ion = attraction(mol, [3.0], [ion_position])
    charges = np.append(Z_METHANE, 3.0)
    e_nuc = repulsion(charges, points)
    pair = solve(mol, eri, kinetic + v_methane + v_ion, e_nuc, 12)
    density = pair.make_rdm1()
    split = mol.aoslice_by_atom()[5, 2]
    guess_methane, guess_ion = np.zeros_like(density), np.zeros_like(density)
    guess_methane[:split, :split] = density[:split, :split]
    guess_ion[split:, split:] = density[split:, split:]
    methane = solve(mol, eri, kinetic + v_methane,
                    repulsion(Z_METHANE, METHANE), 10, guess_methane)
    ion = solve(mol, eri, kinetic + v_ion, 0.0, 2, guess_ion)
    separate = methane.e_tot + ion.e_tot
    hf = pair.e_tot - separate
    c_pair, c_methane = mp2_energy(pair, 2), mp2_energy(methane, 1)
    # Antisymmetrised product of the undistorted fragment orbitals
    c = np.hstack([methane.mo_coeff[:, methane.mo_occ > 0],
                   ion.mo_coeff[:, ion.mo_occ > 0]])
    overlap = c.T @ mol.intor("int1e_ovlp") @ c
    frozen_density = 2 * c @ np.linalg.solve(overlap, c.T)
    frozen = pair.energy_tot(frozen_density) - separate
    static = (coupling(Z_METHANE, METHANE, np.array([1.0]), points[5:])
              + np.sum(methane.make_rdm1() * v_ion) / 3.0)
    out = {"hf": hf * EV, "mp2": (hf + c_pair - c_methane) * EV,
           "total": pair.e_tot + c_pair, "parts": separate + c_methane,
           "static": static * EV, "repulsion": (frozen - static) * EV,
           "response": (hf - frozen) * EV}
    out["all"] = (hf + mp2_energy(pair, 0) - mp2_energy(methane, 0)
                  - mp2_energy(ion, 0)) * EV
    if embedded:
        q, p = corner_lattice(AXES[name], ion_position)
        v_lattice = attraction(mol, q, p)
        pair_l = solve(mol, eri, kinetic + v_methane + v_ion + v_lattice,
                       e_nuc + coupling(charges, points, q, p), 12, density)
        ion_l = solve(mol, eri, kinetic + v_ion + v_lattice,
                      coupling(np.array([3.0]), points[5:], q, p), 2, guess_ion)
        out["embedded"] = (pair_l.e_tot + mp2_energy(pair_l, 2) - methane.e_tot
                           - c_methane - ion_l.e_tot) * EV
    return out


def interpolated_minimum(distances, energies):
    centre = np.mean(distances)
    poly = np.poly1d(np.polyfit(np.array(distances) - centre, energies,
                                len(distances) - 1))
    grid = np.linspace(min(distances), max(distances), 8001)
    best = grid[np.argmin(poly(grid - centre))]
    return best, poly(best - centre), poly.deriv(2)(best - centre)


# Free methane: bond length, multipoles and response
lengths, free_energies = [1.08, 1.10, 1.12], []
for length in lengths:
    positions = methane_positions(length)
    m = build(positions)
    integrals = m.intor("int2e", aosym="s8")
    core = m.intor("int1e_kin") + attraction(m, Z_METHANE, positions)
    state = solve(m, integrals, core, repulsion(Z_METHANE, positions), 10,
                  tol=1e-11)
    free_energies.append(state.e_tot + mp2_energy(state, 1))
    if length == CH_LENGTH:
        free_mol, free_eri, free_core, free = m, integrals, core, state
fit = np.polyfit(np.array(lengths) - CH_LENGTH, free_energies, 2)
best_length = CH_LENGTH - fit[1] / (2 * fit[0])
assert abs(best_length - CH_LENGTH) < 0.015
free_density = free.make_rdm1()
free_nuclear = repulsion(Z_METHANE, METHANE)


def potential(point):
    return (coupling(Z_METHANE, METHANE, np.array([1.0]), point[None])
            + np.sum(free_density * attraction(free_mol, [1.0], [point])))


def point_charge_energy(point):
    """Self-consistent interaction of CH4 with a charge +1."""
    h = free_core + attraction(free_mol, [1.0], [point])
    e_nuc = free_nuclear + coupling(Z_METHANE, METHANE, np.array([1.0]),
                                    point[None])
    state = solve(free_mol, free_eri, h, e_nuc, 10, free_density, 1e-11)
    return state.e_tot - free.e_tot


nao = free_mol.nao
xyz = free_mol.intor("int1e_rrr").reshape(3, 3, 3, nao, nao)[0, 1, 2]
moment = np.sum(Z_METHANE * np.prod(METHANE, axis=1)) - np.sum(free_density * xyz)
octopole = 5 * moment / 3**0.5
odd = (potential(12.0 * DIAGONAL) - potential(-12.0 * DIAGONAL)) / 2 * 12.0**4
assert octopole > 0 and abs(odd / octopole - 1) < 0.02

fourth = free_mol.intor("int1e_rrrr").reshape(3, 3, 3, 3, nao, nao)
x, y = METHANE[:, 0], METHANE[:, 1]
hexadecapole = 1.75 * (
    np.sum(Z_METHANE * (x**4 - 3 * x**2 * y**2))
    - np.sum(free_density * (fourth[0, 0, 0, 0] - 3 * fourth[0, 0, 1, 1])))
axis_value = potential(30.0 * AXES["edge"]) * 30.0**5
assert abs(axis_value / hexadecapole - 1) < 0.05

strength = 0.004
position = free_mol.intor("int1e_r")
in_field = solve(free_mol, free_eri, free_core + strength * position[2],
                 free_nuclear, 10, free_density, 1e-11)
alpha = -2 * (in_field.e_tot - free.e_tot) / strength**2
second_moment = free_mol.intor("int1e_rr").reshape(3, 3, nao, nao)
along = np.einsum("i,ipq->pq", DIAGONAL, position)
quadrupole = (3 * np.einsum("i,j,ijpq->pq", DIAGONAL, DIAGONAL, second_moment)
              - np.einsum("iipq->pq", second_moment)) / 2
electron_q = []
for sign in (1, -1):
    state = solve(free_mol, free_eri, free_core - sign * strength * along,
                  free_nuclear, 10, free_density, 1e-11)
    electron_q.append(-np.sum(state.make_rdm1() * quadrupole))
chi = -(electron_q[0] - electron_q[1]) / (2 * strength)

far = 60.0
scaled, predicted = {}, {}
for name, sign in (("vertex", 1), ("edge", 0), ("face", -1)):
    scaled[name] = point_charge_energy(far * AXES[name]) * far**4
    k = hexadecapole if name == "edge" else -2 * hexadecapole / 3
    predicted[name] = -alpha / 2 + sign * octopole + (k - sign * chi) / far
    # Tolerance covers the omitted orders, which begin at R**-6.
    assert abs(scaled[name] / predicted[name] - 1) < 0.02
crossing = (chi - 5 * hexadecapole / 3) / octopole / ANG

# Curves and minima of the three approaches
minimum, at_min, curvature, corner = {}, {}, {}, {}
for name, (low, high) in WINDOWS.items():
    nodes = (low + high) / 2 + (high - low) / 2 * np.cos(
        (2 * np.arange(5) + 1) * np.pi / 10)
    curve = [interaction(name, r, embedded=True) for r in nodes]
    energies = [point["mp2"] for point in curve]
    r0, e0, _ = interpolated_minimum(nodes, energies)
    assert nodes.min() + 0.01 < r0 < nodes.max() - 0.01
    at_min[name] = interaction(name, r0)
    assert abs(at_min[name]["mp2"] - e0) < 0.006
    r1, _, curvature[name] = interpolated_minimum(
        np.append(nodes, r0), np.append(energies, at_min[name]["mp2"]))
    assert abs(r1 - r0) < 0.03
    minimum[name] = r0
    corner[name] = interpolated_minimum(
        nodes, [point["embedded"] for point in curve])[:2]
for level in ("mp2", "all"):
    assert (at_min["face"][level] < at_min["edge"][level]
            < at_min["vertex"][level] < 0)

# Library MP2 on the ordinary molecule checks the explicit MP2 sum
whole = build(np.vstack([METHANE, AXES["face"] * minimum["face"] * ANG]))
reference = scf.RHF(whole).run(conv_tol=1e-10)
library_mp2 = mp.MP2(reference, frozen=2).run(verbose=0)
assert abs(library_mp2.e_tot - at_min["face"]["total"]) < 1e-6

# The order of the approaches changes with the fixed distance
MIDDLE, DISTANT = 3.0, 10.0
at_middle = {name: interaction(name, MIDDLE) for name in AXES}
at_distant = {name: interaction(name, DISTANT) for name in AXES}
assert MIDDLE < crossing < DISTANT
assert at_middle["edge"]["mp2"] < min(at_middle["face"]["mp2"],
                                      at_middle["vertex"]["mp2"])
assert (at_distant["face"]["mp2"] < at_distant["edge"]["mp2"]
        < at_distant["vertex"]["mp2"])

# Edge and vertex: more repulsion than face at equal R, and minima farther out
edge_close = interaction("edge", minimum["face"])
assert edge_close["repulsion"] > at_min["face"]["repulsion"]
assert at_middle["vertex"]["repulsion"] > at_middle["face"]["repulsion"]
assert minimum["face"] < minimum["edge"] < minimum["vertex"]

# Basis superposition error and a second basis
li = gto.M(atom="Li 0 0 0", basis="cc-pvdz", charge=1, verbose=0)
own_parts = free_energies[1] + scf.RHF(li).run().e_tot
superposition = {n: (own_parts - at_min[n]["parts"]) * EV for n in AXES}
second = {n: interaction(n, minimum[n], "def2-tzvp")["mp2"]
          for n in ("edge", "face")}
assert second["face"] < second["edge"]

# Methane relaxation: harmonic step from HF forces, energy from MP2
small_free = scf.RHF(build(METHANE, "6-31g*")).run()
gradient_free = rhf_gradient.Gradients(small_free).kernel()
hessian = rhf_hessian.Hessian(small_free).kernel()
hessian = hessian.transpose(0, 2, 1, 3).reshape(15, 15)
stiffness, modes = np.linalg.eigh((hessian + hessian.T) / 2)
stiffness, modes = stiffness[6:], modes[:, 6:]
relaxation = {}
for name in AXES:
    ion_position = AXES[name] * minimum[name] * ANG
    small = scf.RHF(build(np.vstack([METHANE, ion_position]), "6-31g*")).run()
    gradient = rhf_gradient.Gradients(small).kernel()[:5] - gradient_free
    step = -modes @ ((modes.T @ gradient.ravel()) / stiffness)
    moved = np.vstack([METHANE + step.reshape(5, 3), ion_position])
    m = build(moved)
    charges = np.append(Z_METHANE, 3.0)
    state = solve(m, m.intor("int2e", aosym="s8"),
                  m.intor("int1e_kin") + attraction(m, charges, moved),
                  repulsion(charges, moved), 12)
    relaxation[name] = (state.e_tot + mp2_energy(state, 2)
                        - at_min[name]["total"]) * EV
relaxed = {n: at_min[n]["mp2"] + relaxation[n] for n in AXES}
assert relaxed["face"] < relaxed["edge"] < relaxed["vertex"]

# Field at carbon from a terrace and from a corner, relative to bare Li+
height = minimum["face"] * ANG
side = np.arange(-12, 13)
weight = np.where(abs(side) == 12, 0.5, 1.0)
ix, iy, layer = np.meshgrid(side, side, np.arange(8), indexing="ij")
site_charge = ((-1.0) ** (ix + iy + layer)
               * weight[:, None, None] * weight[None, :, None])
dz = height + layer * SPACING
distance = np.sqrt((ix**2 + iy**2) * SPACING**2 + dz**2)
terrace_field = np.sum(site_charge * dz / distance**3)
wave = 2**0.5 * np.pi / SPACING
fourier_field = (8 * np.pi / SPACING**2 * np.exp(-wave * height)
                 / (1 + np.exp(-wave * SPACING)))
assert abs(terrace_field / fourier_field - 1) < 0.03
terrace_ratio = terrace_field * height**2
ion_position = AXES["face"] * height
q, p = corner_lattice(AXES["face"], ion_position)
corner_field = ion_position / height**3 + np.sum(
    q[:, None] * p / np.linalg.norm(p, axis=1)[:, None]**3, axis=0)
corner_ratio = corner_field @ AXES["face"] * height**2

mass = np.sum(free_mol.atom_mass_list(isotope_avg=True)) * sc.atomic_mass
zero_point = 0.5 * sc.hbar * np.sqrt(
    curvature["face"] * sc.e / 1e-20 / mass) / sc.e

print(f"C-H length used: {CH_LENGTH / 10:.3f} nm")
print(f"C-H length at free MP2 minimum: {best_length / 10:.4f} nm")
print(f"basis functions in complex: {whole.nao}")
print(f"HF polarisability alpha: {alpha:.2f} a.u.")
print(f"HF octopole O3: {octopole:.3f}, from potential {odd:.3f} a.u.")
print(f"HF hexadecapole K: {hexadecapole:.3f}, "
      f"from potential {axis_value:.3f} a.u.")
print(f"HF mixed response chi: {chi:.3f} a.u.")
for n in AXES:
    print(f"{n}: E*R^4 at 60 bohr {scaled[n]:.3f}, law {predicted[n]:.3f} a.u.")
print(f"face-edge crossing estimated by law: {crossing / 10:.2f} nm")
for n in AXES:
    print(f"{n}: MP2 energy at {DISTANT / 10:.1f} nm "
          f"{at_distant[n]['mp2'] * 1000:.3f} meV")
for n in AXES:
    forward = int(np.sum(TETRA @ AXES[n] > 1e-9))
    e = at_min[n]["mp2"]
    print(f"{n}: {forward} H forward, R {minimum[n] / 10:.3f} nm, "
          f"D {-e:.3f} eV = {-e * KJ:.1f} kJ/mol")
print(f"face minus edge binding: "
      f"{at_min['edge']['mp2'] - at_min['face']['mp2']:.3f} eV")
print(f"face minus vertex binding: "
      f"{at_min['vertex']['mp2'] - at_min['face']['mp2']:.3f} eV")
for label, results in (("minimum", at_min), ("0.300 nm", at_middle)):
    print(f"At {label}: static, repulsion, response, correlation, total (eV)")
    for n in AXES:
        r = results[n]
        values = (r["static"], r["repulsion"], r["response"],
                  r["mp2"] - r["hf"], r["mp2"])
        print(f"  {n}: " + ", ".join(f"{v:+.3f}" for v in values))
print(f"edge at face's R: repulsion {edge_close['repulsion']:+.3f} eV, "
      f"total {edge_close['mp2']:+.3f} eV")
for n in AXES:
    print(f"{n}: superposition error removed {superposition[n]:.3f} eV")
for n in AXES:
    print(f"{n}: binding with core correlation {-at_min[n]['all']:.3f} eV")
for n in second:
    print(f"{n}: binding in def2-TZVP, same R {-second[n]:.3f} eV")
for n in AXES:
    print(f"{n}: relaxation {relaxation[n]:+.4f} eV, "
          f"relaxed binding {-relaxed[n]:.3f} eV")
print(f"face stretch zero-point energy, ion fixed: {zero_point:.4f} eV")
print(f"kT at 300 K: {sc.k * 300 / sc.e:.4f} eV")
print(f"rough Li-F spacing used: {SPACING / ANG / 10:.2f} nm")
print(f"terrace field / bare-ion field: {terrace_ratio:.3f}")
print(f"corner field / bare-ion field: {corner_ratio:.3f}")
for n in AXES:
    low, high = WINDOWS[n]
    half = (high - low) / 2 * np.cos(np.pi / 10)
    inside = abs(corner[n][0] - (low + high) / 2) < half - 0.005
    print(f"{n} at LiF corner: lowest E {corner[n][1]:+.3f} eV at R "
          f"{corner[n][0] / 10:.3f} nm ({'minimum' if inside else 'scan end'})")
print("ALL CHECKS PASSED")
```

It prints:

```
C-H length used: 0.110 nm
C-H length at free MP2 minimum: 0.1099 nm
basis functions in complex: 57
HF polarisability alpha: 15.71 a.u.
HF octopole O3: 2.764, from potential 2.770 a.u.
HF hexadecapole K: -7.033, from potential -7.002 a.u.
HF mixed response chi: 13.023 a.u.
vertex: E*R^4 at 60 bohr -5.249, law -5.230 a.u.
edge: E*R^4 at 60 bohr -7.973, law -7.973 a.u.
face: E*R^4 at 60 bohr -10.340, law -10.324 a.u.
face-edge crossing estimated by law: 0.47 nm
vertex: MP2 energy at 1.0 nm -1.256 meV
edge: MP2 energy at 1.0 nm -1.791 meV
face: MP2 energy at 1.0 nm -2.152 meV
vertex: 1 H forward, R 0.304 nm, D 0.191 eV = 18.4 kJ/mol
edge: 2 H forward, R 0.243 nm, D 0.377 eV = 36.4 kJ/mol
face: 3 H forward, R 0.225 nm, D 0.432 eV = 41.7 kJ/mol
face minus edge binding: 0.055 eV
face minus vertex binding: 0.242 eV
At minimum: static, repulsion, response, correlation, total (eV)
  vertex: +0.107, +0.060, -0.361, +0.004, -0.191
  edge: -0.061, +0.146, -0.470, +0.007, -0.377
  face: -0.099, +0.169, -0.500, -0.002, -0.432
At 0.300 nm: static, repulsion, response, correlation, total (eV)
  vertex: +0.114, +0.070, -0.379, +0.005, -0.190
  edge: -0.031, +0.017, -0.242, -0.005, -0.260
  face: -0.044, +0.009, -0.200, -0.011, -0.246
edge at face's R: repulsion +0.286 eV, total -0.341 eV
vertex: superposition error removed 0.008 eV
edge: superposition error removed 0.015 eV
face: superposition error removed 0.018 eV
vertex: binding with core correlation 0.193 eV
edge: binding with core correlation 0.382 eV
face: binding with core correlation 0.438 eV
edge: binding in def2-TZVP, same R 0.360 eV
face: binding in def2-TZVP, same R 0.420 eV
vertex: relaxation -0.0063 eV, relaxed binding 0.197 eV
edge: relaxation -0.0361 eV, relaxed binding 0.413 eV
face: relaxation -0.0284 eV, relaxed binding 0.461 eV
face stretch zero-point energy, ion fixed: 0.0110 eV
kT at 300 K: 0.0259 eV
rough Li-F spacing used: 0.20 nm
terrace field / bare-ion field: 0.212
corner field / bare-ion field: 0.524
vertex at LiF corner: lowest E +0.008 eV at R 0.373 nm (minimum)
edge at LiF corner: lowest E -0.057 eV at R 0.274 nm (minimum)
face at LiF corner: lowest E -0.080 eV at R 0.256 nm (minimum)
ALL CHECKS PASSED
```
